# Third Depth Moment of Implanted Ions at Tilted Incidence: test program

```python
"""Third central depth moment of ions stopped after tilted incidence.

Result under test, for an infinite amorphous target and tilt t from the normal:
    mu3(t) = S cos(t)^3 + 3 C cos(t) sin(t)^2
X: stopping coordinate along the beam, with mean R;  Y, Z: across the beam
S = <(X-R)^3>,  C = <(X-R) Y^2>,  depth D = X cos(t) + Y sin(t).
Profiles made by quadrature and a binary-collision simulation test the result.
Lengths are in nm and energies in eV.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy import constants as const
from scipy.ndimage import map_coordinates
from scipy.special import eval_legendre, gammaln


def mu3_formula(S, C, tilt):
    return S*np.cos(tilt)**3 + 3*C*np.cos(tilt)*np.sin(tilt)**2


# ---------- deterministic test: build the tilted depth profile itself ----------
def tilted_profile(x, weight, lateral_var, tilt):
    """Depth probabilities when Y at given X is Gaussian."""
    depth = np.linspace(-160, 160, 1601)
    width = np.sqrt(lateral_var)*np.sin(tilt)
    kernel = np.exp(-0.5*((depth[:, None] - x*np.cos(tilt))/width)**2)
    prob = kernel @ (weight/(width*np.sqrt(2*np.pi)))*(depth[1] - depth[0])
    return depth, prob


def profile_moments(depth, prob):
    mean = np.sum(depth*prob)/np.sum(prob)
    dev = depth - mean
    return mean, np.sum(dev**2*prob)/np.sum(prob), np.sum(dev**3*prob)/np.sum(prob)


x_grid = 0.05 + 0.1*np.arange(1500)
tilt = np.radians(45.0)

# Three distributions with equal depth profiles and equal lateral profiles
pair_R, pair_sx, wide, narrow = 60.0, 10.0, 12.0, 4.0
gauss = np.exp(-0.5*((x_grid - pair_R)/pair_sx)**2)
gauss /= gauss.sum()
deep = x_grid > pair_R
case_A = (np.tile(x_grid, 2), np.tile(gauss/2, 2),
          np.repeat([wide**2, narrow**2], x_grid.size))
case_B = (x_grid, gauss, np.where(deep, wide**2, narrow**2))
case_Bp = (x_grid, gauss, np.where(deep, narrow**2, wide**2))
lateral = [tilted_profile(*c, np.pi/2)[1] for c in (case_A, case_B, case_Bp)]
assert np.allclose(lateral[0], lateral[1], atol=1e-8)
assert np.allclose(lateral[0], lateral[2], atol=1e-8)
pair_C = (wide**2 - narrow**2)*pair_sx/np.sqrt(2*np.pi)
pair = [profile_moments(*tilted_profile(*c, tilt)) for c in (case_A, case_B, case_Bp)]
for moments, C_expected in zip(pair, (0.0, pair_C, -pair_C)):
    assert abs(moments[2] - mu3_formula(0.0, C_expected, tilt)) < 1e-4*pair_C

# A skewed depth law (gamma) with lateral variance linear in X
shape, scale, var0, slope = 9.0, 3.0, 16.0, 0.8
gam = np.exp((shape - 1)*np.log(x_grid/scale) - x_grid/scale - gammaln(shape))
gam /= gam.sum()
gam_case = (x_grid, gam, var0 + slope*x_grid)
gR, gvx, gS = shape*scale, shape*scale**2, 2*shape*scale**3
gvy, gC = var0 + slope*gR, slope*gvx
nodes, node_weights = leggauss(6)
node_mu3 = []
for c in nodes:
    angle = np.arccos(c)
    m, v, t3 = profile_moments(*tilted_profile(*gam_case, angle))
    assert abs(m - gR*c) < 1e-5
    assert abs(v - gvx*c**2 - gvy*(1 - c**2)) < 1e-4
    assert abs(t3 - mu3_formula(gS, gC, angle)) < 1e-5*gS
    node_mu3.append(t3)
amp = {L: (2*L + 1)/2*np.sum(node_weights*np.array(node_mu3)*eval_legendre(L, nodes))
       for L in (1, 3, 5)}
assert abs(amp[1] - 0.6*(gS + 2*gC)) < 1e-4*gS
assert abs(amp[3] - 0.4*(gS - 3*gC)) < 1e-4*gS
assert abs(amp[5]) < 1e-4*gS
small = 0.05
m, v, t3 = profile_moments(*tilted_profile(*gam_case, small))
g0 = gS/gvx**1.5
curvature = (t3/v**1.5 - g0)/small**2
curvature_law = 3*gC/gvx**1.5 - 1.5*g0*gvy/gvx
assert abs(curvature/curvature_law - 1) < 0.03   # next order in tilt is left out

# ---------- binary-collision model: vanadium ions in amorphous vanadium ----------
Z, mass_u, density = 23, 50.94, 6.0              # density in g/cm3, rough
E0, E_cut = 50e3, 20.0
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e9   # e^2/(4 pi eps0), eV nm
bohr = const.physical_constants['Bohr radius'][0]*1e9
atoms = density*1e3/(mass_u*const.atomic_mass)*1e-27      # per nm3
free_path = atoms**(-1/3)
b_max = free_path/np.sqrt(np.pi)
screen = (9*np.pi**2/128)**(1/3)*bohr/(2*Z**0.23)
eps_per_eV = 0.5*screen/(Z**2*coulomb)            # equal masses


def universal(r):
    return (0.1818*np.exp(-3.2*r) + 0.5099*np.exp(-0.9423*r)
            + 0.2802*np.exp(-0.4029*r) + 0.02817*np.exp(-0.2016*r))


def sin2_half_angle(eps, b, screening):
    """sin^2 of half the centre-of-mass angle, from the scattering integral."""
    eps, b = np.broadcast_arrays(eps, b)
    low, high = np.full(eps.shape, np.log(1e-4)), np.full(eps.shape, np.log(1e5))
    for _ in range(60):
        mid = (low + high)/2
        r = np.exp(mid)
        allowed = 1 - screening(r)/(r*eps) - (b/r)**2 > 0
        high, low = np.where(allowed, mid, high), np.where(allowed, low, mid)
    r0 = np.exp((low + high)/2)
    beta2, phi0 = (b/r0)**2, screening(r0)
    points, weights = leggauss(48)
    total = np.zeros(eps.shape)
    for p, w in zip(points, weights):
        t = np.pi/4*(p + 1)
        u = np.sin(t)
        g = 1 - (1 - beta2)*u*screening(r0/u)/phi0 - beta2*u**2
        total += w*np.pi/4*np.cos(t)/np.sqrt(np.maximum(g, 1e-30))
    return np.sin((np.pi - 2*b/r0*total)/2)**2


eps_try, b_try = np.array([0.05, 0.3, 2.0]), np.array([3.0, 1.0, 0.4])
bare = sin2_half_angle(eps_try, b_try, lambda r: np.ones_like(r))
assert np.allclose(bare, 1/(1 + (2*eps_try*b_try)**2), rtol=1e-6)  # Rutherford

log_eps = np.linspace(np.log(10*eps_per_eV), np.log(1.01*E0*eps_per_eV), 70)
b_nodes = np.linspace(0, b_max/screen, 130)
table = sin2_half_angle(np.exp(log_eps)[:, None], b_nodes[None, :], universal)


def look_up(energy, b):
    row = (np.log(np.maximum(energy, 1e-9)*eps_per_eV) - log_eps[0])/(log_eps[1] - log_eps[0])
    return map_coordinates(table, [row, b/screen/b_nodes[1]], order=1,
                           mode='nearest', prefilter=False)


b_check = b_max*np.sqrt((np.arange(4000) + 0.5)/4000)
for energy in (333.0, 21e3):
    direct_mean = sin2_half_angle(energy*eps_per_eV, b_check/screen, universal).mean()
    assert abs(look_up(np.full(4000, energy), b_check).mean()/direct_mean - 1) < 0.01

# Lindhard-Scharff electronic loss in eV/nm is loss_factor*sqrt(E)
speed_per_root_eV = np.sqrt(2*const.e/(mass_u*const.atomic_mass))
loss_factor = (atoms*Z**(1/6)*8*np.pi*coulomb*bohr*Z**2/(2*Z**(2/3))**1.5
               * speed_per_root_eV/(const.fine_structure*const.c))


def stop_ions(tilt, count, seed, loss_scale=1.0):
    """Rows: depth, y, z, smallest depth reached; and the electronic energy share."""
    rng = np.random.default_rng(seed)
    finished, electronic = [], 0.0
    for _ in range(count//20000):
        s = np.zeros((8, 20000))      # x, y, z, lowest x, direction (3), energy
        s[4], s[5], s[7] = np.cos(tilt), np.sin(tilt), E0
        while s.shape[1]:
            s[:3] += free_path*s[4:7]
            s[3] = np.minimum(s[3], s[0])
            loss = loss_scale*loss_factor*np.sqrt(s[7])*free_path
            electronic += loss.sum()
            energy = s[7] - loss
            n = energy.size
            transfer = look_up(energy, b_max*np.sqrt(rng.random(n)))
            transfer = np.clip(transfer, 0.0, 1.0)
            s[7] = energy*(1 - transfer)
            cos_a, sin_a = np.sqrt(1 - transfer), np.sqrt(transfer)
            phi = 2*np.pi*rng.random(n)
            cp, sp = sin_a*np.cos(phi), sin_a*np.sin(phi)
            ux, uy, uz = s[4].copy(), s[5].copy(), s[6].copy()
            perp = np.sqrt(np.maximum(ux**2 + uy**2, 1e-20))
            s[4] = ux*cos_a + (ux*uz*cp - uy*sp)/perp
            s[5] = uy*cos_a + (uy*uz*cp + ux*sp)/perp
            s[6] = uz*cos_a - perp*cp
            alive = s[7] > E_cut
            if not alive.all():
                finished.append(s[:4, ~alive])
                s = s[:, alive]
    return np.concatenate(finished, axis=1), electronic/(count*E0)


def error_of_mean(values):
    return values.std()/np.sqrt(values.size)


count = 80000
(nx, ny, nz, nlow), electronic_share = stop_ions(0.0, count, 11)
(depth, _, _, lowest), _ = stop_ions(tilt, count, 29)
R = nx.mean()
dx, q = nx - R, (ny**2 + nz**2)/2
var_x, var_y = np.mean(dx**2), q.mean()
S, C = np.mean(dx**3), np.mean(dx*q)
infl_S = dx**3 - 3*var_x*dx                   # per-ion weight of the estimate
infl_C = dx*(q - var_y)
S_err, C_err = error_of_mean(infl_S), error_of_mean(infl_C)
for odd in (ny, dx*ny, dx**2*ny, ny**3):      # symmetry about the beam
    assert abs(odd.mean()) < 4.5*error_of_mean(odd)

cos_t, sin_t = np.cos(tilt), np.sin(tilt)
dd = depth - depth.mean()
var_d, mu3_d = np.mean(dd**2), np.mean(dd**3)
mu3_d_err = error_of_mean(dd**3 - 3*var_d*dd)
mu3_pred = mu3_formula(S, C, tilt)
mu3_pred_err = error_of_mean(cos_t**3*infl_S + 3*cos_t*sin_t**2*infl_C)
var_pred = var_x*cos_t**2 + var_y*sin_t**2
var_err = np.hypot(error_of_mean(dd**2), error_of_mean(dx**2*cos_t**2 + q*sin_t**2))
assert abs(depth.mean() - R*cos_t) < 4.5*np.hypot(error_of_mean(dd), cos_t*error_of_mean(dx))
assert abs(var_d - var_pred) < 4.5*var_err
assert abs(mu3_d - mu3_pred) < 4.5*np.hypot(mu3_d_err, mu3_pred_err)
without_C = S*cos_t**3
gap_in_errors = (mu3_d - without_C)/np.hypot(mu3_d_err, cos_t**3*S_err)
C_inverted = (mu3_d - without_C)/(3*cos_t*sin_t**2)
C_inverted_err = np.hypot(mu3_d_err, cos_t**3*S_err)/(3*cos_t*sin_t**2)

# ---------- sizes of neglected effects ----------
kept = depth[lowest >= 0]
kept_dev = kept - kept.mean()
(more_x, _, _, _), _ = stop_ions(0.0, 20000, 47, loss_scale=1.2)
lattice = 0.303                                # nm, rough, bcc
row_spacing = np.sqrt(3)/2*lattice
psi1 = np.sqrt(2*Z**2*coulomb/(E0*row_spacing))
psi2 = np.sqrt(np.sqrt(3)*screen*psi1/(np.sqrt(2)*row_spacing))
dose, sputter_yield = 1e15, 5.0                # per cm2; assumed atoms per ion
recession = sputter_yield*dose*1e-14/atoms

print("EQUAL NORMAL-INCIDENCE PROFILES, DIFFERENT MIXED MOMENT (model)")
print(f"mean range {pair_R:.0f} nm, sigma_x {pair_sx:.0f} nm, a {wide:.0f} nm, b {narrow:.0f} nm")
print(f"lateral variance {(wide**2 + narrow**2)/2:.1f} nm^2; C in case B {pair_C:.1f} nm^3")
for name, mom in zip(("A", "B", "B'"), pair):
    print(f"case {name}: mu3 at 45 deg {mom[2] + 0.0:.1f} nm^3, skewness {mom[2]/mom[1]**1.5:.3f}")
print("SKEWED MODEL (gamma depth law)")
print(f"S {gS:.1f} nm^3, C {gC:.1f} nm^3")
print(f"P1, P3 amplitudes from profiles {amp[1]:.2f}, {amp[3]:.2f} nm^3")
print(f"small-tilt skewness coefficient: profile {curvature:.4f}, law {curvature_law:.4f} per rad^2")
print("VANADIUM IONS IN AMORPHOUS VANADIUM")
print(f"energy {E0/1e3:.0f} keV, cutoff {E_cut:.0f} eV, density {density:.1f} g/cm3 (rough)")
print(f"atom density {atoms*1e21:.3e} cm^-3, free path {free_path:.4f} nm")
print(f"screening length {screen:.5f} nm, ions per main run {count}")
print(f"initial electronic loss {loss_factor*np.sqrt(E0):.0f} eV/nm")
print(f"projectile energy lost to electrons {100*electronic_share:.1f} %")
print(f"normal incidence: R {R:.2f} nm, sigma_x {np.sqrt(var_x):.2f} nm, sigma_y {np.sqrt(var_y):.2f} nm")
print(f"sigma_x^2 {var_x:.2f} nm^2, sigma_y^2 {var_y:.2f} nm^2")
print(f"S {S:.1f} +- {S_err:.1f} nm^3 (standard error)")
print(f"C {C:.1f} +- {C_err:.1f} nm^3 (standard error)")
print(f"45 deg mean depth: direct {depth.mean():.2f} nm, formula {R*cos_t:.2f} nm")
print(f"45 deg variance: direct {var_d:.2f} nm^2, formula {var_pred:.2f} nm^2")
print(f"45 deg mu3 direct {mu3_d:.1f} +- {mu3_d_err:.1f} nm^3")
print(f"45 deg mu3 formula {mu3_pred:.1f} +- {mu3_pred_err:.1f} nm^3")
print(f"  S term {without_C:.1f} nm^3, C term {mu3_pred - without_C:.1f} nm^3")
print(f"  direct minus S term: {gap_in_errors:.1f} standard errors")
print(f"C recovered from tilted run {C_inverted:.1f} +- {C_inverted_err:.1f} nm^3")
print(f"45 deg skewness: direct {mu3_d/var_d**1.5:.3f}, formula {mu3_pred/var_pred**1.5:.3f}")
for degrees in (0, 15, 30, 45, 60):
    a = np.radians(degrees)
    sig3 = (var_x*np.cos(a)**2 + var_y*np.sin(a)**2)**1.5
    print(f"tilt {degrees:2d} deg: skewness {mu3_formula(S, C, a)/sig3:.3f}, "
          f"with C dropped {S*np.cos(a)**3/sig3:.3f}")
print("NEGLECTED EFFECTS")
print(f"ions crossing the surface plane: 0 deg {100*np.mean(nlow < 0):.1f} %, "
      f"45 deg {100*np.mean(lowest < 0):.1f} %")
print(f"45 deg, those ions removed: mean {kept.mean():.2f} nm, mu3 {np.mean(kept_dev**3):.1f} nm^3, "
      f"skewness {np.mean(kept_dev**3)/np.mean(kept_dev**2)**1.5:.3f}")
print(f"mean range with electronic loss up 20 %: {more_x.mean():.2f} nm")
print(f"axial channelling angle, <111> rows {np.degrees(psi2):.1f} deg (lattice {lattice} nm, rough)")
print(f"gross sputter removal, implanted atoms not counted {recession:.2f} nm (dose {dose:.0e} cm^-2, assumed yield {sputter_yield:.0f})")
print("no test failed")
```

Printed output:

```
EQUAL NORMAL-INCIDENCE PROFILES, DIFFERENT MIXED MOMENT (model)
mean range 60 nm, sigma_x 10 nm, a 12 nm, b 4 nm
lateral variance 80.0 nm^2; C in case B 510.6 nm^3
case A: mu3 at 45 deg 0.0 nm^3, skewness 0.000
case B: mu3 at 45 deg 541.6 nm^3, skewness 0.634
case B': mu3 at 45 deg -541.6 nm^3, skewness -0.634
SKEWED MODEL (gamma depth law)
S 486.0 nm^3, C 64.8 nm^3
P1, P3 amplitudes from profiles 369.36, 116.64 nm^3
small-tilt skewness coefficient: profile -0.1977, law -0.1975 per rad^2
VANADIUM IONS IN AMORPHOUS VANADIUM
energy 50 keV, cutoff 20 eV, density 6.0 g/cm3 (rough)
atom density 7.093e+22 cm^-3, free path 0.2416 nm
screening length 0.01139 nm, ions per main run 80000
initial electronic loss 371 eV/nm
projectile energy lost to electrons 17.0 %
normal incidence: R 24.71 nm, sigma_x 11.90 nm, sigma_y 10.04 nm
sigma_x^2 141.65 nm^2, sigma_y^2 100.73 nm^2
S 593.6 +- 14.6 nm^3 (standard error)
C 259.7 +- 5.1 nm^3 (standard error)
45 deg mean depth: direct 17.47 nm, formula 17.47 nm
45 deg variance: direct 120.98 nm^2, formula 121.19 nm^2
45 deg mu3 direct 477.0 +- 12.8 nm^3
45 deg mu3 formula 485.3 +- 7.7 nm^3
  S term 209.9 nm^3, C term 275.4 nm^3
  direct minus S term: 19.4 standard errors
C recovered from tilted run 251.8 +- 13.0 nm^3
45 deg skewness: direct 0.358, formula 0.364
tilt  0 deg: skewness 0.352, with C dropped 0.352
tilt 15 deg: skewness 0.358, with C dropped 0.327
tilt 30 deg: skewness 0.368, with C dropped 0.256
tilt 45 deg: skewness 0.364, with C dropped 0.157
tilt 60 deg: skewness 0.313, with C dropped 0.063
NEGLECTED EFFECTS
ions crossing the surface plane: 0 deg 0.4 %, 45 deg 4.3 %
45 deg, those ions removed: mean 18.38 nm, mu3 625.4 nm^3, skewness 0.570
mean range with electronic loss up 20 %: 24.13 nm
axial channelling angle, <111> rows 7.7 deg (lattice 0.303 nm, rough)
gross sputter removal, implanted atoms not counted 0.70 nm (dose 1e+15 cm^-2, assumed yield 5)
no test failed
```
